# Solution key: effective correlation energy of a centre with linear lattice coupling

## Question

A dopant in a semiconductor binds $n=0$, $1$ or $2$ electrons in one non-degenerate orbital. It is coupled to one lattice coordinate $Q$, and its energy is

$$V_n(Q)=n\varepsilon+U\,\delta_{n,2}-\lambda nQ+\tfrac12 cQ^2,\qquad c>0 .$$

1. Find the relaxed energies $E_n$.
2. Find the effective correlation energy $U_{\rm eff}=E_0+E_2-2E_1$.
3. Compare the vertical and thermal ionisation energies.
4. Find the stable charge states and the fraction of neutral centres in equilibrium.
5. Evaluate the results for a model centre of the In or Tl kind in PbTe.

## Premises and conventions

- $\varepsilon$ is the energy of the first electron at $Q=0$, and $U$ is the repulsion energy of two electrons on the centre at fixed $Q$. Energies of electrons are measured from the valence-band top, so $E_V=0$ and the conduction-band bottom is $E_C=E_G$, the band gap.
- $Q$ is a length and is treated as a classical coordinate. The force constant $c$ is the same for all $n$, and the coupling is linear in both $n$ and $Q$. The coupling constant $\lambda$ is a force.
- The band edges do not depend on $Q$. An emitted electron ends at rest at the conduction-band bottom, far from the centre.
- Different centres do not interact with one another.
- A *thermal* energy connects two relaxed states. A *vertical* energy is taken at fixed $Q$, starting from the relaxed initial state.

For In or Tl on a Pb site, formal ion counting gives the meaning of $n$. The site of a Pb$^{2+}$ ion is taken by M$^{3+}$, M$^{2+}$ or M$^{+}$ (M = In, Tl), which has $n=0$, $1$ or $2$ electrons in its outer s shell. The charge relative to the host lattice is then $+1$, $0$ or $-1$ elementary charges, that is, $1-n$. These states are written D$^+$, D$^0$ and D$^-$.

## Part 1. Relaxed energies (4 marks)

At fixed $n$ the force balance is

$$\frac{\partial V_n}{\partial Q}=-\lambda n+cQ=0
\quad\Longrightarrow\quad Q_n=\frac{\lambda n}{c}.$$

The second derivative is $c>0$, so this stationary point is a minimum. Completing the square gives

$$V_n(Q)=n\varepsilon+U\delta_{n,2}-\frac{\lambda^2n^2}{2c}+\frac c2\,(Q-Q_n)^2 .$$

The last term vanishes at $Q=Q_n$. With the abbreviation

$$R=\frac{\lambda^2}{2c}$$

the relaxed energies are

$$\boxed{E_n=n\varepsilon+U\delta_{n,2}-n^2R}$$

or, written out,

$$E_0=0,\qquad E_1=\varepsilon-R,\qquad E_2=2\varepsilon+U-4R .$$

The factor 4 arises because two electrons exert twice the force and produce twice the displacement. The coupling term at the minimum is $-\lambda nQ_n=-2n^2R$, and the elastic term is $\tfrac12cQ_n^2=+n^2R$. Their sum is $-n^2R$, in agreement with the completed square.

Reversing the sign of $\lambda$ reverses $Q_n$ and leaves every $E_n$ unchanged. The energies therefore do not depend on whether the lattice moves towards positive or negative $Q$.

## Part 2. Effective correlation energy (4 marks)

Consider the transfer of one electron between two distant neutral centres:

$$2\,\mathrm D^0\longrightarrow \mathrm D^+ +\mathrm D^- .$$

Its energy, with all centres relaxed before and after, is

$$U_{\rm eff}=E_0+E_2-2E_1=(2\varepsilon+U-4R)-2(\varepsilon-R)=U-2R .$$

Hence

$$\boxed{U_{\rm eff}=U-\frac{\lambda^2}{c}}$$

The one-electron energy $\varepsilon$ cancels because it enters linearly in $n$. The relaxation energy is quadratic in $n$ and does not cancel. The effective correlation energy is negative when $\lambda^2/c>U$.

If the same combination is formed at one common value of $Q$, the terms linear in $n$ cancel and so do the elastic terms:

$$V_0(Q)+V_2(Q)-2V_1(Q)=U .$$

The reduction from $U$ to $U_{\rm eff}$ thus comes from letting each charge state take its own displacement.

The charge-transition levels are the values of the chemical potential $\mu$ at which two relaxed charge states have equal $E_n-n\mu$:

$$\varepsilon(+/0)=E_1-E_0=\varepsilon-R,\qquad
\varepsilon(0/-)=E_2-E_1=\varepsilon+U-3R .$$

Their separation is

$$\varepsilon(0/-)-\varepsilon(+/0)=U-2R=U_{\rm eff}.$$

For $U_{\rm eff}<0$ the level of the second electron lies below the level of the first.

## Part 3. Vertical and thermal ionisation energies (5 marks)

**Emission to the conduction band.** Let the centre go from $n$ to $n-1$ electrons, with $n=1$ or $2$. The thermal ionisation energy is

$$I_n^{\rm th}=E_C+E_{n-1}-E_n
=E_C-\varepsilon-U\delta_{n,2}+(2n-1)R ,$$

where $n^2-(n-1)^2=2n-1$ was used. For the vertical process $Q$ stays at $Q_n$:

$$I_n^{\rm v}=E_C+V_{n-1}(Q_n)-V_n(Q_n)
=E_C-\varepsilon-U\delta_{n,2}+\lambda Q_n .$$

The elastic energy has cancelled because $Q$ is the same before and after. Since $\lambda Q_n=\lambda^2n/c=2nR$,

$$I_n^{\rm v}=E_C-\varepsilon-U\delta_{n,2}+2nR .$$

Subtraction gives

$$\boxed{I_n^{\rm v}-I_n^{\rm th}=R=\frac{\lambda^2}{2c}\qquad(n=1,2)}$$

The completed square gives the same result in another way. After vertical emission the centre is left at $Q_n$, while its new minimum is at $Q_{n-1}$. The excess is the elastic energy still to be released:

$$V_{n-1}(Q_n)-E_{n-1}=\frac c2\,(Q_n-Q_{n-1})^2=\frac c2\left(\frac{\lambda}{c}\right)^2=R .$$

It is the same for both values of $n$ because the minima are equally spaced and the parabolas have equal curvature.

**Excitation from the valence band.** The centre can also go from $n-1$ to $n$ electrons by taking an electron from the valence-band top, which leaves a free hole. The thermal energy is

$$J_n^{\rm th}=E_n-E_{n-1}-E_V ,$$

and the vertical energy, taken at $Q_{n-1}$, is

$$J_n^{\rm v}=V_n(Q_{n-1})-E_{n-1}-E_V=J_n^{\rm th}+\frac c2(Q_{n-1}-Q_n)^2=J_n^{\rm th}+R .$$

The two complementary processes therefore satisfy

$$I_n^{\rm th}+J_n^{\rm th}=E_G,\qquad I_n^{\rm v}+J_n^{\rm v}=E_G+2R .$$

**Correlation energy from ionisation energies.** Because the shift $R$ is common to both emission steps, it drops out of their difference:

$$I_1^{\rm th}-I_2^{\rm th}=I_1^{\rm v}-I_2^{\rm v}=U_{\rm eff}.$$

The vertical energies also give $U_{\rm eff}$ and not $U$, since each of them starts from a different relaxed configuration, $Q_1$ or $Q_2$.

## Part 4. Stable charge states and occupation (4 marks)

**Zero temperature.** The stable state minimises $\Omega_n=E_n-n\mu$. The chemical potential cancels in

$$\Omega_0+\Omega_2-2\Omega_1=U_{\rm eff}.$$

For $U_{\rm eff}<0$ the mean of $\Omega_0$ and $\Omega_2$ lies below $\Omega_1$, so at least one of these two lies below $\Omega_1$. The neutral state is then not the ground state at any $\mu$. Since $\Omega_2-\Omega_0=E_2-2\mu$, the ground state changes directly from D$^+$ to D$^-$ at

$$\mu_\pm=\frac{E_2}{2}=\varepsilon+\frac U2-2R .$$

**Finite temperature.** The spin degeneracies are $g_0=1$, $g_1=2$, $g_2=1$. Integrating the Boltzmann factor over $Q$ gives the statistical weights

$$W_n=g_n\int_{-\infty}^{\infty}e^{-[V_n(Q)-n\mu]/k_BT}\,dQ
=g_n\sqrt{\frac{2\pi k_BT}{c}}\;e^{-(E_n-n\mu)/k_BT}.$$

The square root comes from the Gaussian integral over $Q-Q_n$. It does not depend on $n$ and cancels in the probabilities $p_n=W_n/(W_0+W_1+W_2)$. The relaxed energies $E_n$ therefore govern the equilibrium occupation.

The mean occupation satisfies

$$\langle n\rangle-1=\frac{W_2-W_0}{W_0+W_1+W_2},$$

so $\langle n\rangle=1$ requires $W_2=W_0$, which means $\mu=\mu_\pm$. At this point $E_1-\mu_\pm=-U_{\rm eff}/2$, and the weights are in the ratio

$$W_0:W_1:W_2=1:2e^{U_{\rm eff}/2k_BT}:1 .$$

The neutral fraction is

$$\boxed{p_1=\frac{1}{1+e^{-U_{\rm eff}/2k_BT}}\qquad(\langle n\rangle=1)}$$

It is below one half for $U_{\rm eff}<0$ and above one half for $U_{\rm eff}>0$.

## Part 5. Numerical illustration: model centre in PbTe (3 marks)

The band gap of PbTe is taken as $E_G=$ 0.19 eV (compiled low-temperature value, arXiv:2302.06325). The centre is a model with the electron counting of In or Tl on a Pb site. Its four parameters are assumed: $\varepsilon=$ 0.21 eV, $U=$ 0.10 eV, $\lambda=$ 0.8 eV/Å and $c=$ 4 eV/Å$^2$. The results below belong to this model and are not measured properties of In or Tl in PbTe.

**Relaxation.** The displacements are $Q_1=$ 0.200 Å and $Q_2=$ 0.400 Å. The relaxation energy of the one-electron state is

$$R=\frac{\lambda^2}{2c},$$

which equals 0.0800 eV.

**Correlation energy.** Twice this energy exceeds the assumed repulsion $U$, and

$$U_{\rm eff}=U-\frac{\lambda^2}{c}$$

equals −0.0600 eV. The transfer $2\,\mathrm D^0\to\mathrm D^++\mathrm D^-$ releases energy in this model.

**Levels.** Above the valence-band top, $\varepsilon(+/0)$ lies at 0.130 eV and $\varepsilon(0/-)$ at 0.0700 eV. Both are inside the gap, in inverted order. The direct change from D$^+$ to D$^-$ occurs at $\mu_\pm=$ 0.100 eV.

**Emission to the conduction band.**

| Process | Thermal energy (eV) | Vertical energy (eV) |
|---|---:|---:|
| D$^0\to$ D$^+$ + electron ($n=1$) | 0.0600 | 0.140 |
| D$^-\to$ D$^0$ + electron ($n=2$) | 0.120 | 0.200 |

In each row the vertical energy exceeds the thermal one by $R$. For $n=2$ the vertical energy is larger than the band gap, although the thermal energy is smaller than the gap.

**Occupation.** At $T=$ 77 K and $\langle n\rangle=1$, the neutral fraction is $p_1=$ 0.0108. The remaining centres are divided equally between D$^+$ and D$^-$. With $\lambda=0$ and the same $U$, the neutral fraction at $\langle n\rangle=1$ would be 0.9995. The linear lattice coupling thus turns a predominantly neutral set of centres into a predominantly charged one.